# Seebeck and Peltier tensors of a monoclinic two-carrier conductor: a numerical check

```python
"""
Result under test (zero magnetic field):
  J = sigma E - alpha gradT,   J_Q = T alpha' E - kappa0 gradT
  Seebeck tensor  S  = sigma^-1 alpha      (E = S gradT at J = 0)
  Peltier tensor  Pi = T S^T               (J_Q = Pi J at gradT = 0)
With symmetric sigma and alpha, S is nonsymmetric when they do not commute.
Example: monoclinic crystal, twofold axis y, block (x, z), with one electron
and one hole pocket whose light axes are tilted by different angles.
Symbols: s = scalar Seebeck coefficient of one pocket, eta = reduced chemical
potential of a pocket, tau = tau0 (E/kT)^(-1/2), asym = S_xz - S_zx.
Internal units are atomic units, with temperature in kelvin.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
EV = const.e / HARTREE
KB = const.k / HARTREE
TIME = const.hbar / HARTREE
SIG = const.e**2 / (const.hbar * BOHR) / 100      # a.u. -> S/cm
SEE = HARTREE / const.e * 1e6                     # a.u./K -> microvolt/K
KAPPA = HARTREE / (TIME * BOHR)                   # a.u. -> W/(m K)

# ---------- chosen parameters ----------
T = 300.0
GAP = 0.20 * EV
MU = 0.11 * EV                  # above the valence band top
TAU0 = 0.2e-12 / TIME
TAU_EH = 1.0e-12 / TIME         # electron-hole momentum exchange
MASS_E, TILT_E = (0.10, 0.60, 0.30), np.radians(10.0)  # light, heavy, along y
MASS_H, TILT_H = (0.20, 0.80, 0.40), np.radians(50.0)


def asym(S):
    return S[0, 1] - S[1, 0]


def tilted(light, heavy, angle):
    c, s = np.cos(angle), np.sin(angle)
    R = np.array([[c, -s], [s, c]])
    return R @ np.diag([light, heavy]) @ R.T


def relative_error(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


# ---------- symmetry: average a generic tensor over the point group ----------
rng = np.random.default_rng(7)
generic = rng.normal(size=(3, 3))
C2y, C2x = np.diag([-1., 1., -1.]), np.diag([1., -1., -1.])
mono = sum(g @ generic @ g.T for g in (np.eye(3), C2y)) / 2
ortho = sum(g @ generic @ g.T for g in (np.eye(3), C2y, C2x, C2x @ C2y)) / 4
assert np.allclose([mono[0, 1], mono[1, 0], mono[1, 2], mono[2, 1]], 0)
assert abs(mono[0, 2] - mono[2, 0]) > 1e-3
assert np.allclose(ortho, np.diag(np.diag(ortho)))

# ---------- matrix identity and the smallest rational example ----------
a, b, c, p, q, r = sp.symbols("a b c p q r")
sig_s, alp_s = sp.Matrix([[a, b], [b, c]]), sp.Matrix([[p, q], [q, r]])
S_s = sig_s.inv() * alp_s
commutator = sig_s * alp_s - alp_s * sig_s
assert sp.simplify(S_s - S_s.T + commutator / sig_s.det()) == sp.zeros(2)
sig_r, alp_r = sp.diag(2, 1), sp.Matrix([[1, 1], [1, 3]])
S_r = sig_r.LUsolve(alp_r)
assert S_r != S_r.T
# isothermal experiment: drive unit currents, read the heat current over T
Pi_over_T_r = alp_r.T * sig_r.LUsolve(sp.eye(2))
assert Pi_over_T_r == S_r.T


# ---------- closed form for one pocket ----------
def pocket(masses, tilt, eta, charge, temp):
    W = tilted(1 / masses[0], 1 / masses[1], tilt)
    F0 = float(mp.log(1 + mp.exp(eta)))
    F1 = float(mp.re(-mp.polylog(2, -mp.exp(eta))))
    pref = 2 / 3 * np.sqrt(2 * np.prod(masses)) / np.pi**2 * (KB * temp)**1.5
    return W * TAU0 * pref * F0, charge * KB * (2 * F1 / F0 - eta)


def two_pockets(temp=T, gap=GAP, mu=MU):
    e = pocket(MASS_E, TILT_E, (mu - gap) / (KB * temp), -1, temp)
    h = pocket(MASS_H, TILT_H, -mu / (KB * temp), +1, temp)
    return e, h


def seebeck(e, h):
    return np.linalg.solve(e[0] + h[0], e[1] * e[0] + h[1] * h[0])


(sig_e, s_e), (sig_h, s_h) = two_pockets()
sigma = sig_e + sig_h
alpha = s_e * sig_e + s_h * sig_h
S = np.linalg.solve(sigma, alpha)
Pi = T * (s_e * sig_e + s_h * sig_h) @ np.linalg.inv(sigma)


# ---------- virtual experiments on a k-grid (valence band as electrons) ------
def grid_response(masses, tilt, edge, curvature, points=96):
    """4x4 matrix: rows (J_x, J_z, JQ_x, JQ_z), columns (E_x, E_z, dT_x, dT_z)."""
    kT = KB * T
    W = tilted(1 / masses[0], 1 / masses[1], tilt)
    M = np.linalg.inv(W)
    kmax = np.sqrt(2 * 22 * kT * np.array([M[0, 0], masses[2], M[1, 1]]))
    mid = (np.arange(points) + 0.5) / points * 2 - 1
    kx, ky, kz = np.meshgrid(*(m * mid for m in kmax), indexing="ij", sparse=True)
    kinetic = 0.5 * (W[0, 0] * kx**2 + 2 * W[0, 1] * kx * kz
                     + W[1, 1] * kz**2 + ky**2 / masses[2])
    ones = np.ones_like(kinetic)
    v = [curvature * (W[0, 0] * kx + W[0, 1] * kz) * ones,
         curvature * (W[1, 0] * kx + W[1, 1] * kz) * ones]
    from_mu = edge + curvature * kinetic - MU
    minus_df = 1 / (4 * kT * np.cosh(from_mu / (2 * kT))**2)
    tau = TAU0 * np.sqrt(kT / kinetic)
    weight = 2 * np.prod(2 * kmax / points) / (2 * np.pi)**3
    out = np.zeros((4, 4))
    for j in range(4):
        force = -v[j] if j < 2 else -from_mu / T * v[j - 2]
        delta_f = tau * minus_df * force
        for i in range(2):
            out[i, j] = -weight * np.sum(v[i] * delta_f)
            out[i + 2, j] = weight * np.sum(from_mu * v[i] * delta_f)
    return out


resp = (grid_response(MASS_E, TILT_E, GAP, +1)
        + grid_response(MASS_H, TILT_H, 0.0, -1))
sigma_grid, alpha_grid = resp[:2, :2], -resp[:2, 2:]
S_grid = np.linalg.solve(sigma_grid, alpha_grid)
Pi_grid = resp[2:, :2] @ np.linalg.inv(sigma_grid)
err_sigma = relative_error(sigma_grid, sigma)
err_S = relative_error(S_grid, S)
err_Pi = relative_error(Pi_grid, T * S.T)
# tolerance: midpoint rule with a cusp of the integrand at k = 0
assert max(err_sigma, err_S, err_Pi) < 2e-3
assert relative_error(T * S_grid, Pi_grid) > 0.1   # untransposed relation fails
kappa_open = -(resp[2:, 2:] - resp[2:, :2] @ np.linalg.solve(sigma_grid, resp[:2, 2:]))
kappa_eigs = np.linalg.eigvalsh((kappa_open + kappa_open.T) / 2)
assert kappa_eigs.min() > 0


# ---------- tilt formula against the grid, rotation, vanishing cases ----------
def principal_difference(t):
    w = np.linalg.eigvalsh(t)
    return w[1] - w[0]


d_e, d_h = principal_difference(sig_e), principal_difference(sig_h)
asym_formula = (-(s_h - s_e) * d_e * d_h * np.sin(2 * (TILT_H - TILT_E))
                / (2 * np.linalg.det(sigma)))
assert abs(asym_formula / asym(S_grid) - 1) < 3e-3
R = tilted(1, 1, 0) * np.cos(0.7) + np.array([[0, -1], [1, 0]]) * np.sin(0.7)
assert np.isclose(asym(R @ S @ R.T), asym(S), rtol=1e-10)
for light, heavy, angle, s2 in [(3, 1, 0.2, 5), (3, 1, 0.2 + np.pi / 2, 5),
                                (2, 2, 0.9, 5), (3, 1, 0.9, -4)]:
    S_test = seebeck((tilted(4, 1, 0.2), -4), (tilted(light, heavy, angle), s2))
    assert abs(asym(S_test)) < 1e-12
assert abs(asym(seebeck((tilted(4, 1, 0.2), -4), (tilted(3, 1, 0.9), 5)))) > 0.1


# ---------- reciprocity from a collision operator with Pauli blocking --------
def collision_model(elastic):
    """Discrete states k and -k, kT = T = 1, charge -1; returns sigma, alpha, Pi."""
    local = np.random.default_rng(11)
    half = np.repeat([-0.8, 0.1, 0.9, 2.0], 3)
    energy = np.concatenate([half, half])
    vh = local.normal(size=(12, 2))
    v = np.vstack([vh, -vh])
    A, B = local.random((12, 12)), local.random((12, 12))
    A, B = A + A.T, B + B.T
    strength = np.block([[A, B], [B, A]])
    if elastic:
        strength = strength * (energy[:, None] == energy[None, :])
    rate = strength * np.exp(-(energy[:, None] - energy[None, :]) / 2)  # j -> i
    np.fill_diagonal(rate, 0)
    x = energy - 0.3
    f = 1 / (1 + np.exp(x))
    net = (1 - f) * (rate @ f) - f * (rate.T @ (1 - f))
    assert np.max(np.abs(net)) < 1e-12
    jac = rate * (1 - f)[:, None] + rate.T * f[:, None]
    jac -= np.diag(rate @ f + rate.T @ (1 - f))
    slope = -f * (1 - f)
    drive = np.hstack([-slope[:, None] * v, -(slope * x)[:, None] * v])
    df = np.linalg.lstsq(jac, drive, rcond=1e-10)[0]
    assert np.max(np.abs(jac @ df - drive)) < 1e-10
    sig, alp = -v.T @ df[:, :2], v.T @ df[:, 2:]
    heat = (x[:, None] * v).T @ df[:, :2]
    return sig, alp, heat @ np.linalg.inv(sig)


alpha_asymmetry = {}
for elastic in (True, False):
    sig_c, alp_c, Pi_c = collision_model(elastic)
    assert np.allclose(sig_c, sig_c.T, atol=1e-9)
    assert np.linalg.eigvalsh(sig_c).min() > 0
    assert np.allclose(Pi_c, np.linalg.solve(sig_c, alp_c).T, atol=1e-8)
    alpha_asymmetry[elastic] = abs(asym(alp_c)) / np.max(np.abs(alp_c))
assert alpha_asymmetry[True] < 1e-9 and alpha_asymmetry[False] > 1e-4


# ---------- size of neglected effects ----------
def numeric_pockets(kernel):
    """Pockets from a general reduced transport function kernel(E/kT)."""
    result = []
    for masses, tilt, eta, charge in (
            (MASS_E, TILT_E, (MU - GAP) / (KB * T), -1),
            (MASS_H, TILT_H, -MU / (KB * T), +1)):
        def moment(n):
            return quad(lambda x: kernel(x) * x**n / (4 * np.cosh((x - eta) / 2)**2),
                        0, 60, epsabs=1e-13, epsrel=1e-10, limit=200)[0]
        I0, I1 = moment(0), moment(1)
        W = tilted(1 / masses[0], 1 / masses[1], tilt) * np.sqrt(np.prod(masses))
        result.append((W * I0, charge * KB * (I1 / I0 - eta)))
    return result


assert relative_error(seebeck(*numeric_pockets(lambda x: x)), S) < 1e-7
beta = KB * T / GAP
asym_kane = asym(seebeck(*numeric_pockets(
    lambda x: x * (1 + beta * x) / (1 + 2 * beta * x)**2)))
asym_const_tau = asym(seebeck(*numeric_pockets(lambda x: x**1.5)))
asym_slow_holes = asym(seebeck((sig_e, s_e), (0.5 * sig_h, s_h)))
asym_gap = asym(seebeck(*two_pockets(gap=0.9 * GAP, mu=0.9 * MU)))
asym_hot = asym(seebeck(*two_pockets(temp=350.0)))

eta_e, eta_h = (MU - GAP) / (KB * T), -MU / (KB * T)
classical = [(sg * np.exp(eta) / np.log1p(np.exp(eta)), ch * KB * (2 - eta))
             for sg, eta, ch in ((sig_e, eta_e, -1), (sig_h, eta_h, 1))]
asym_classical = asym(seebeck(*classical))


def density(masses, eta):
    integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60, limit=200)[0]
    return np.sqrt(2 * np.prod(masses)) / np.pi**2 * (KB * T)**1.5 * integral


n_e, n_h = density(MASS_E, eta_e), density(MASS_H, eta_h)
# electron-hole drag: equal and opposite friction between the two drifts
md_e, md_h = np.prod(MASS_E)**(1 / 3), np.prod(MASS_H)**(1 / 3)
G = md_e * md_h / (md_e + md_h) * np.sqrt(n_e * n_h) / TAU_EH * np.eye(2)
friction = np.block([[n_e**2 * np.linalg.inv(sig_e) + G, -G],
                     [-G, n_h**2 * np.linalg.inv(sig_h) + G]])
charge_in = np.vstack([-n_e * np.eye(2), n_h * np.eye(2)])
thermal_in = np.vstack([-n_e * s_e * np.eye(2), n_h * s_h * np.eye(2)])
drift_E = np.linalg.solve(friction, charge_in)
drift_T = np.linalg.solve(friction, thermal_in)
sigma_d, alpha_d = charge_in.T @ drift_E, charge_in.T @ drift_T
S_d = np.linalg.solve(sigma_d, alpha_d)
Pi_d = T * thermal_in.T @ drift_E @ np.linalg.inv(sigma_d)
assert np.allclose(Pi_d, T * S_d.T, rtol=1e-9, atol=1e-12 * np.max(np.abs(Pi_d)))
drag_alpha = abs(asym(alpha_d)) / np.max(np.abs(alpha_d))
assert drag_alpha > 1e-6

path = TAU0 * np.sqrt(2 * KB * T / MASS_E[0])
gradient = 10.0                                   # K/cm
field_z = S[1, 0] * SEE * 1e-6 * gradient         # V/cm, gradient along x
field_x = S[0, 1] * SEE * 1e-6 * gradient         # V/cm, gradient along z
field_max = np.max(np.abs(S)) * SEE * 1e-6 * gradient
gain = field_max * path * BOHR * 100 / (KB * T / EV)


# ---------- report ----------
def show(name, t, unit, digits=2):
    print(f"{name} xx,xz,zx,zz [{unit}]: "
          + ", ".join(f"{x:.{digits}f}" for x in t.ravel()))


print("rational S (xx,xz,zx,zz):", list(S_r), " Pi/T:", list(Pi_over_T_r))
print(f"T = {T:.0f} K, gap = {GAP/EV:.2f} eV, mu above valence top = {MU/EV:.2f} eV")
print(f"kT = {KB*T/EV:.5f} eV, tau0 = {TAU0*TIME*1e12:.2f} ps")
print("electron masses light,heavy,y [m_e]:", MASS_E, f"tilt {np.degrees(TILT_E):.0f} deg")
print("hole masses light,heavy,y [m_e]:", MASS_H, f"tilt {np.degrees(TILT_H):.0f} deg")
print(f"eta electron, hole: {eta_e:.4f}, {eta_h:.4f}")
print(f"electron, hole density [cm^-3]: {n_e/(BOHR*100)**3:.3e}, {n_h/(BOHR*100)**3:.3e}")
mob = [np.linalg.eigvalsh(sg)[::-1] / n * SIG / const.e * (BOHR * 100)**3
       for sg, n in ((sig_e, n_e), (sig_h, n_h))]
print(f"electron mobility light,heavy [cm2/Vs]: {mob[0][0]:.0f}, {mob[0][1]:.0f}")
print(f"hole mobility light,heavy [cm2/Vs]: {mob[1][0]:.0f}, {mob[1][1]:.0f}")
print(f"pocket Seebeck s_e, s_h [uV/K]: {s_e*SEE:.2f}, {s_h*SEE:.2f}")
show("sigma_e", sig_e * SIG, "S/cm", 3)
show("sigma_h", sig_h * SIG, "S/cm", 3)
show("sigma", sigma * SIG, "S/cm", 3)
show("alpha", alpha * SIG * SEE * 1e-3, "mA/(cm K)", 3)
print(f"principal differences d_e, d_h [S/cm]: {d_e*SIG:.3f}, {d_h*SIG:.3f}")
print(f"det sigma [(S/cm)^2]: {np.linalg.det(sigma)*SIG**2:.2f}")
show("S", S * SEE, "uV/K")
show("S", S / KB, "k_B/e", 4)
show("Pi", Pi * SEE * 1e-3, "mV", 3)
show("T S (not transposed)", T * S * SEE * 1e-3, "mV", 3)
print(f"S_xz - S_zx: matrix {asym(S)*SEE:.2f}, tilt formula {asym_formula*SEE:.2f} uV/K")
print(f"k-grid relative deviation sigma, S, Pi: {err_sigma:.1e}, {err_S:.1e}, {err_Pi:.1e}")
print("open-circuit electronic kappa eigenvalues [W/(m K)]: "
      + ", ".join(f"{x*KAPPA:.4f}" for x in kappa_eigs))
print(f"gradient {gradient:.0f} K/cm along x: E_z = {field_z*1e3:.3f} mV/cm")
print(f"gradient {gradient:.0f} K/cm along z: E_x = {field_x*1e3:.3f} mV/cm")
print(f"collision model, |alpha_xz-alpha_zx|/max|alpha|: elastic "
      f"{alpha_asymmetry[True]:.1e}, inelastic {alpha_asymmetry[False]:.1e}")
print("Neglected or varied effects: S_xz - S_zx [uV/K], change [%]")
for label, value in (("classical statistics", asym_classical),
                     ("Kane dispersion imposed on each pocket", asym_kane),
                     ("energy-independent tau", asym_const_tau),
                     ("hole tau halved", asym_slow_holes),
                     ("electron-hole drag", asym(S_d)),
                     ("gap and mu 10% smaller", asym_gap),
                     ("350 K at fixed gap and mu", asym_hot)):
    print(f"  {label}: {value*SEE:.2f}, {100*(value/asym(S)-1):+.2f}")
print(f"drag time {TAU_EH*TIME*1e12:.1f} ps: |alpha_xz-alpha_zx|/max|alpha| = {drag_alpha:.4f}")
print(f"collision broadening hbar/tau0 = {1/TAU0/EV:.5f} eV")
print(f"free path, light electron axis = {path*BOHR*1e10:.0f} angstrom")
print(f"field energy gain per free path / kT, largest element of S = {gain:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
rational S (xx,xz,zx,zz): [1/2, 1/2, 1, 3]  Pi/T: [1/2, 1, 1/2, 3]
T = 300 K, gap = 0.20 eV, mu above valence top = 0.11 eV
kT = 0.02585 eV, tau0 = 0.20 ps
electron masses light,heavy,y [m_e]: (0.1, 0.6, 0.3) tilt 10 deg
hole masses light,heavy,y [m_e]: (0.2, 0.8, 0.4) tilt 50 deg
eta electron, hole: -3.4814, -4.2550
electron, hole density [cm^-3]: 1.025e+17, 8.966e+16
electron mobility light,heavy [cm2/Vs]: 2634, 439
hole mobility light,heavy [cm2/Vs]: 1320, 330
pocket Seebeck s_e, s_h [uV/K]: -473.66, 539.62
sigma_e xx,xz,zx,zz [S/cm]: 42.165, 6.164, 6.164, 8.295
sigma_h xx,xz,zx,zz [S/cm]: 10.619, 7.004, 7.004, 13.089
sigma xx,xz,zx,zz [S/cm]: 52.784, 13.168, 13.168, 21.384
alpha xx,xz,zx,zz [mA/(cm K)]: -14.242, 0.860, 0.860, 3.134
principal differences d_e, d_h [S/cm]: 36.043, 14.224
det sigma [(S/cm)^2]: 955.34
S xx,xz,zx,zz [uV/K]: -330.64, -23.94, 243.82, 161.29
S xx,xz,zx,zz [k_B/e]: -3.8369, -0.2778, 2.8294, 1.8717
Pi xx,xz,zx,zz [mV]: -99.191, 73.146, -7.182, 48.387
T S (not transposed) xx,xz,zx,zz [mV]: -99.191, -7.182, 73.146, 48.387
S_xz - S_zx: matrix -267.76, tilt formula -267.76 uV/K
k-grid relative deviation sigma, S, Pi: 2.1e-06, 6.3e-06, 6.3e-06
open-circuit electronic kappa eigenvalues [W/(m K)]: 0.1051, 0.3127
gradient 10 K/cm along x: E_z = 2.438 mV/cm
gradient 10 K/cm along z: E_x = -0.239 mV/cm
collision model, |alpha_xz-alpha_zx|/max|alpha|: elastic 0.0e+00, inelastic 4.4e-02
Neglected or varied effects: S_xz - S_zx [uV/K], change [%]
  classical statistics: -266.75, -0.38
  Kane dispersion imposed on each pocket: -250.81, -6.33
  energy-independent tau: -290.32, +8.42
  hole tau halved: -209.30, -21.83
  electron-hole drag: -267.41, -0.13
  gap and mu 10% smaller: -254.76, -4.86
  350 K at fixed gap and mu: -248.88, -7.05
drag time 1.0 ps: |alpha_xz-alpha_zx|/max|alpha| = 0.0904
collision broadening hbar/tau0 = 0.00329 eV
free path, light electron axis = 603 angstrom
field energy gain per free path / kT, largest element of S = 7.7e-07
ALL CHECKS PASSED
```
